\section*{The first correction to the soft-photon formula for unpolarized processes, part 2}

\noindent How much of the unpolarized rate for emitting a soft photon $k$ follows from the process without it? At tree level, with $M_0$ the nonradiative amplitude, $M_\gamma=\varepsilon_\mu M^\mu$ the radiative one and $H=\sum_{\rm spins}|M_0|^2$, the Low--Burnett--Kroll theorem says
\begin{equation}
S\equiv\sum_{\rm spins,\,pol}|M_\gamma|^2=-e^2\Big[J^2H+J_\mu\sum_jQ_jD_j^\mu H\Big]+O(k^0),
\label{lbk}
\end{equation}
\[
J^\mu=\sum_j\eta_jQ_j\frac{p_j^\mu}{p_j\cdot k}\,,\qquad D_j^\mu=\frac{p_j^\mu}{p_j\cdot k}\,k\cdot\partial_j-\partial_j^\mu .
\]
Leg $j$ has charge $Q_j$ in units of $e$, $\eta_j=+1$ if outgoing and $-1$ if incoming, and $\partial_j^\mu=\partial/\partial p_{j\mu}$. The right side is taken at the radiative momenta, where $P\equiv\sum_j\eta_jp_j=-k$. There $H$ depends on how it is extended off $P=0$ and the mass shells, but (\ref{lbk}) holds for any smooth extension used in both terms. For $J^2\neq0$ an equivalent form, with $P=0$ at the shifted momenta and $\delta p_j^2=Q_j^2/J^2$, is
\begin{equation}
\delta p_j=\frac{Q_j}{J^2}\Big[\frac{J\cdot p_j}{p_j\cdot k}\,k-J\Big],\qquad S=-e^2J^2H(p+\delta p)+O(k^0),
\label{shift}
\end{equation}
Both rest on Low's amplitude,
\begin{equation}
M^\mu=e\Big[J^\mu M_0+\sum_jQ_jWD_j^\mu\Gamma+\sum_jQ_j\Sigma_j^\mu W\Gamma\Big]+O(k).
\label{low}
\end{equation}
Here $M_0=W\Gamma$, with $W$ the external spinors, and $\Sigma_j^\mu$ is $\gamma^\mu\not\!k/(2p_j\cdot k)$ to the right of a barred spinor, $\not\!k\gamma^\mu/(2p_j\cdot k)$ to the left of an unbarred one. The Ward identity $k_\mu M^\mu=0$ fixed the internal emission, $M^\mu_{\rm int}=-e\sum_jQ_jW\partial_j^\mu\Gamma+O(k)$, given that $R^\mu\equiv M^\mu_{\rm int}+e\sum_jQ_jW\partial_j^\mu\Gamma$ is smooth at $k=0$. It cannot see order-$k$ terms like $(k\cdot a)b^\mu-(k\cdot b)a^\mu$. An anomalous moment $\kappa$ changes the photon vertex to $\gamma^\mu+\frac{\kappa}{4m}[\gamma^\mu,\not\!k]$, $m$ being the leg's mass; its $k^{-1}$ effect on the square cancels in the spin sum.

We use Hartree atomic units: four-momenta include a factor $c$, masses mean $mc^2$, both in $E_h=27.2114$ eV; $e^2\equiv4\pi\alpha=0.0917012$, $\hbar c=137.036\,E_ha_0$, $a_0=0.529177$ \AA, metric $(+,-,-,-)$, $\not\!p=p_\mu\gamma^\mu$. The example is $e^-e^+\to\mu^-\mu^+\gamma$ at $\sqrt s=1.2\times10^7\,E_h$, $\omega=2.4\times10^5\,E_h$, with $s$ from the beams.

\section{The muon pair}

\noindent Q: Now $H$ for $e^-(p_1)e^+(p_2)\to\mu^-(p_3)\mu^+(p_4)$.

\noindent A: Here $Q=(-1,+1,-1,+1)$, $\eta Q=(+1,-1,-1,+1)$, $m=1.877887\times10^4E_h$, $M=3.882874\times10^6E_h$, and $M_0=(e^2/s)\,\bar u_3\gamma^\nu v_4\,\bar v_2\gamma_\nu u_1$. The electron trace is
\begin{equation}
L^{\nu\rho}={\rm Tr}[(\not\!p_2-m)\gamma^\nu(\not\!p_1+m)\gamma^\rho]=4\big[p_1^\nu p_2^\rho+p_2^\nu p_1^\rho-g^{\nu\rho}(p_1\cdot p_2+m^2)\big],
\end{equation}
and the muon trace has the same form. With $(ij)=p_i\cdot p_j$ the contraction is $16$ times $2(13)(24)+2(14)(23)-2(12)[(34)+M^2]-2(34)[(12)+m^2]+4[(12)+m^2][(34)+M^2]$. The $(12)(34)$ terms cancel, leaving
\begin{equation}
H=\frac{32e^4}{s^2}\big[(13)(24)+(14)(23)+M^2(12)+m^2(34)+2m^2M^2\big].
\end{equation}
Extension A takes $s=(p_1+p_2)^2$, B takes $s=(p_3+p_4)^2$, and C multiplies A by $1+[3P\cdot p_1+2(p_3^2-M^2)]/(p_1+p_2)^2$. All four radiative diagrams are leg emissions, so $M_{\rm int}=0$, which agrees with the Ward result: in A, $\Gamma$ depends on $p_1+p_2$ alone and $Q_1+Q_2=0$.

As a check of normalization, without the photon $(13)=(24)=\frac s4(1-\beta_e\beta_\mu\cos\theta)$, $(14)=(23)$ has the opposite sign of the cosine, $(12)=s/2-m^2$ and $(34)=s/2-M^2$, so $H=4e^4[1+\beta_e^2\beta_\mu^2\cos^2\theta+4(m^2+M^2)/s]$. With $\beta_e^2=1-4m^2/s$ and $\beta_\mu^2=1-4M^2/s$ the angular integral is $\frac{64\pi e^4}{3}(1+2m^2/s)(1+2M^2/s)$. The spin average is $\frac14$, the flux $4\sqrt{(12)^2-m^4}=2s\beta_e$, and the two-body phase space $|\mathbf p|\,d\Omega/(16\pi^2\sqrt s)=\beta_\mu d\Omega/(32\pi^2)$. Hence $\sigma=\frac{4\pi\alpha^2}{3s}\frac{\beta_\mu}{\beta_e}(1+\frac{2m^2}s)(1+\frac{2M^2}s)(\hbar c)^2=2.682\times10^{-14}a_0^2=7.510\times10^{-15}$ \AA$^2$ for $\beta_e=0.9999951$, $\beta_\mu=0.762366$. Gauss quadrature of explicit spinor sums reproduces this.

\noindent Q: Show me the arithmetic at the point I quoted.

\noindent A: The chosen inputs are the photon at polar and azimuthal angles $(60^\circ,0^\circ)$ and the $\mu^-$ at $(40^\circ,110^\circ)$ in the pair rest frame. The photon has $\hbar c/\omega=5.710\times10^{-4}a_0=3.022\times10^{-4}$ \AA, and the pair mass $\sqrt{s-2\sqrt s\,\omega}$ is $1.175755\times10^7E_h$. In units of $10^6E_h$,
\begin{align*}
k&=(0.24,\ 0.207846,\ 0,\ 0.12),\quad p_{1,2}=(6,\ 0,\ 0,\ \pm5.999971),\\
p_3&=(5.862644,\ -1.074169,\ 2.666149,\ 3.321400),\\
p_4&=(5.897356,\ 0.866323,\ -2.666149,\ -3.441400),
\end{align*}
and $p_j\cdot k=(0.7200035,\ 2.159996,\ 1.231728,\ 1.648272)\times10^{12}E_h^2$. In units of $10^{-6}E_h^{-1}$ the time component of $J$ is $8.33329-2.77778-4.75969+3.57790=4.37372$, and $J=(4.373724,\ 1.397677,\ -3.782102,\ 6.326601)$. So $J^2=(19.1295-1.9535-14.3043-40.0259)\times10^{-12}=-3.71542\times10^{-11}E_h^{-2}$ and $-e^2J^2=3.40709\times10^{-12}E_h^{-2}$. Since $k^y=0$, $\delta p_3^y=-Q_3J^y/J^2=1.01795\times10^5E_h$. The energy shifts are $(-2.228387,\ -0.7428005,\ -0.3269001,\ -0.2442875)\times10^5E_h$, and their $\eta$-weighted sum is $2.971188-0.571188=2.4$ in the same unit, equal to $\omega$. The beams lose more than $\omega$ and the muons lose energy too. Through $J$ each shift depends on the charges and momenta of all legs, so it is not the recoil of a single emitting particle.

The derivative $\sum_j\delta p_j\cdot\partial_jH$ was computed numerically as ${\rm Im}\,H(p+ih\,\delta p)/h$ with tiny $h$. The exact $S$ was computed independently, by summing the four diagrams over sixteen explicit spinor states and two explicit polarization vectors; replacing $\varepsilon$ by $k/\omega$ left a relative residue $6.8\times10^{-16}$. The result is $S=2.020931\times10^{-13}E_h^{-2}=2.7293\times10^{-16}$ eV$^{-2}$. In the table the last three columns are in $10^{-13}E_h^{-2}$.
\begin{center}
\begin{tabular}{cccccc}
 & $H$ & $\delta p\cdot\partial H$ & leading & (\ref{lbk}) & (\ref{shift})\\
A & 0.0570711 & $+0.0020542$ & 1.94446 & 2.01445 & 2.01966\\
B & 0.0619261 & $-0.0026760$ & 2.10988 & 2.01870 & 2.01966\\
C & 0.0562150 & $+0.0028370$ & 1.91529 & 2.01196 & 2.01886
\end{tabular}
\end{center}
For A, $3.40709\times10^{-12}\times(0.0570711+0.0020542)=2.01445\times10^{-13}$. The ratio $H_B/H_A=1.0851$ is $1/(1-2\omega/\sqrt s)^2=1/0.96^2$. The leading terms scatter by about ten percent, the corrections even differ in sign, and the sums agree within $0.4\%$. In the shifted form A and B coincide because $P=0$ there, while C differs by four parts in $10^4$ because its factor feels $\delta p_3^2=1/J^2\ne0$.

For the cross section, three-body phase space is $\omega\,d\omega\,d\Omega_\gamma/(16\pi^3)$ times the two-body factor of the pair with $\beta^*=0.750835$:
\begin{equation}
\omega\frac{d\sigma}{d\omega\,d\Omega_\gamma d\Omega^*}=\frac S4\,\frac1{2s\beta_e}\,\frac{\omega^2}{16\pi^3}\,\frac{\beta^*}{32\pi^2}\,(\hbar c)^2=S\times4.4995\times10^{-6}E_h^2a_0^2 .
\end{equation}
This gives $9.093\times10^{-19}a_0^2/{\rm sr}^2=2.546\times10^{-19}$ \AA$^2/{\rm sr}^2$ exactly, against $8.749$ (leading, A), $9.064$ (equation (\ref{lbk}), A) and $9.088$ (shifted), each times $10^{-19}a_0^2/{\rm sr}^2$.

\noindent Q: One point is not a test of an order in $k$.

\noindent A: The relative errors (formula minus exact $S$, divided by exact $S$) at fixed angles, extension A, with $x=\omega/\sqrt s$, are these.
\begin{center}
\begin{tabular}{cccc}
$x$ & leading & (\ref{lbk}) & (\ref{shift})\\
$10^{-1}$ & $-2.08\times10^{-1}$ & $-8.15\times10^{-2}$ & $-1.73\times10^{-2}$\\
$10^{-2}$ & $-1.87\times10^{-2}$ & $-7.96\times10^{-4}$ & $-1.55\times10^{-4}$\\
$10^{-3}$ & $-1.85\times10^{-3}$ & $-7.91\times10^{-6}$ & $-1.52\times10^{-6}$\\
$10^{-4}$ & $-1.84\times10^{-4}$ & $-7.90\times10^{-8}$ & $-1.52\times10^{-8}$
\end{tabular}
\end{center}
They approach $-1.84x$, $-7.9x^2$ and $-1.5x^2$. The shifted form is about five times better here, which the theorem does not promise. The absolute remainder of (\ref{lbk}) is $6.27\times10^{-16}E_h^{-2}$ at $\omega_0=2400\,E_h$ ($65.3$ keV), changes by a factor $1.0003$ when $\omega_0$ is doubled, and is still $(2.020931-2.014449)\times10^{-13}=6.48\times10^{-16}E_h^{-2}$ at $100\,\omega_0$. The remainder of Low's amplitude (\ref{low}) falls by $2.0002$ from $\omega_0$ to $\omega_0/2$, as a linear term should. A sharper test isolates a possible $1/\omega$ term in the remainder $r(\omega)=r_{-1}/\omega+r_0+r_1\omega$: for $a(\omega)=\omega r(\omega)$ one has $2a(\omega/2)-a(\omega)=r_{-1}-r_1\omega^2/2$. In units of its natural size $S\omega^2/\sqrt s$, the worst value over six geometries, three extensions and both forms is $3.5\times10^{-6}$. The test does not separate $r_{-1}$ from $r_1\omega^2/2$, which in this unit is $x^2=4\times10^{-8}$ times a geometry-dependent coefficient, but the value is far below the leading-only failure: the leading terms of A and B differ by about $4$ in this unit, so one of them misses by at least about $2$.

With $\kappa=0.5$ on the muon's real-photon vertex only, the change in the sixteen fixed-spin squares grows by $2.0012$ when $\omega_0$ is halved, a $1/\omega$ effect. Their sum changes by $1.0416\times10^{-16}$ at $\omega_0$ and $1.0418\times10^{-16}E_h^{-2}$ at $\omega_0/2$, a constant, and its extracted $1/\omega$ coefficient is $4.2\times10^{-7}$ of the fixed-spin one.

\section{Where it stops}

\noindent Q: Might second derivatives of $H$, arranged cleverly, give that constant after all?

\noindent A: No, because two theories can share $H$ and differ at $k^0$. One example adds a polarizability-like interaction $\propto\bar\psi_\mu\psi_\mu F_{\alpha\beta}F^{\alpha\beta}$. It needs two photons, so the tree-level $H$ is untouched. With $q=p_1+p_2$ and strength $b$ it adds
\begin{equation}
\Delta M=\frac{e^3b}{M^3s}\,\bar u_3v_4\,\big[(k\cdot q)\varepsilon^\nu-(\varepsilon\cdot q)k^\nu\big]\,\bar v_2\gamma_\nu u_1 ,
\end{equation}
which is of order $k$ and vanishes for $\varepsilon\to k$: it is the transverse term the Ward identity could not see. Interfere it with $e\,\varepsilon\cdot J\,M_0$. The polarization sum turns $(\varepsilon\cdot J)\varepsilon^\nu$ into $-J^\nu$, both factors being transverse. The electron spins give $L_{\nu\rho}$. The muon spins give ${\rm Tr}[(\not\!p_3+M)(\not\!p_4-M)\gamma^\rho]=4M(p_4-p_3)^\rho$, since only terms with two gamma matrices survive. The couplings are $e\cdot e^2\cdot e^3$, so
\begin{equation}
\Delta S=-\frac{2e^6b}{M^3s^2}\big[(k\cdot q)J^\nu-(J\cdot q)k^\nu\big]L_{\nu\rho}\,4M(p_4-p_3)^\rho+O(k).
\end{equation}
For $b=1$ at $\omega_0/2$ this is $-2.7885\times10^{-16}E_h^{-2}$, and the diagram sum gives $-2.7871\times10^{-16}$, the small difference being of the relative order $k$ that was dropped. The shift is comparable to the remainder $6.27\times10^{-16}$, and $b$ is arbitrary.

\noindent Q: And where do the $k^{-2}$ and $k^{-1}$ terms themselves fail?

\noindent A: Wherever the Taylor expansion of $\Gamma$ or the smoothness of $R^\mu$ fails. Near a resonance $\Gamma$ varies over the width, and $\omega$ must be small compared with that width, not with $\sqrt s$. Loops of massless photons make the amplitude nonanalytic at $k=0$ and bring terms with $\ln\omega$, and loop vertices can depend on the leg virtuality $2p\cdot k$ on the scale $m^2$, which narrows the range for a fast light particle. At tree level in this process $\Gamma$ is $e^2/s$ times constant matrices, so its expansion is in $\omega/\sqrt s$. This is why the example, with the photon far from the beams, works although $\omega$ exceeds the electron mass more than tenfold and $p_1\cdot k=7.2\times10^{11}E_h^2$ exceeds $m^2$ by three orders of magnitude. Exactly along the beam it does not work. There $\varepsilon\cdot p_1=\varepsilon\cdot p_2=0$, so the electron legs drop out of $\varepsilon\cdot J$, while their spin terms are divided by the small $p_1\cdot k\approx\omega m^2/\sqrt s$. The square of those terms is of order $k^0$ but large, and (\ref{lbk}) then needs $\omega\ll m$: with the photon at $0^\circ$ and the other angles unchanged, extension A misses $99\%$ of $S$ at $\omega=2.4\times10^5E_h$ and still $1.5\%$ at $2400\,E_h$, which is $0.13\,m$. For a massless leg $p\cdot k$ vanishes along its direction at any $\omega$, and that collinear singularity is a separate limit from the soft one. Finally, where $J^2\to0$ the invariants $\delta p_j^2=Q_j^2/J^2$ are no longer small, and the expansion that justified (\ref{shift}) fails. Equation (\ref{lbk}) has no $J^2$ in a denominator and its absolute error is still $O(k^0)$, but it no longer predicts the rate: at $J^2=0$ the current is parallel to $k$ or zero, both terms vanish because $k_\mu D_j^\mu=0$. There $J$ also drops out of the exact square, since $k\cdot M=0$, and with it the interference with the unknown $O(k)$ amplitude. In this special case the $k^0$ term of $S$ is therefore known: it is the spin- and polarization-summed square of the $k^0$ part of (\ref{low}), with the anomalous-moment term added if there is one.

\section*{Values computed for the example and the checks}
\begin{verbatim}
c = 137.035999 au, e^2 = 4 pi alpha = 0.0917012, Eh = 27.211386 eV, a0 = 0.529177 A
m c^2 = 1.877887e+04 Eh = 5.109990e+05 eV
M c^2 = 3.882874e+06 Eh = 1.056584e+08 eV
2M c^2 = 7.765747e+06 Eh = 2.113168e+08 eV
sqrt s = 1.200000e+07 Eh = 3.265366e+08 eV
omega = 2.400000e+05 Eh = 6.530733e+06 eV
pair mass = 1.175755e+07 Eh = 3.199393e+08 eV
omega/sqrt s = 0.020; hbar c/omega = 5.70983e-04 a0 = 3.02151e-04 A
angles: photon (60, 0) deg, mu- in pair frame (40, 110) deg; kappa = 0.5, b = 1
beta_e = 0.99999510, beta_mu = 0.762366, beta* = 0.750835
sigma nonradiative = 2.68203e-14 a0^2 = 7.51045e-15 A^2
k   (Eh): 2.400000e+05 2.078461e+05 0.000000e+00 1.200000e+05
p1  (Eh): 6.000000e+06 0.000000e+00 0.000000e+00 5.999971e+06
p2  (Eh): 6.000000e+06 0.000000e+00 0.000000e+00 -5.999971e+06
p3  (Eh): 5.862644e+06 -1.074169e+06 2.666149e+06 3.321400e+06
p4  (Eh): 5.897356e+06 8.663226e+05 -2.666149e+06 -3.441400e+06
dp1 (Eh): -2.228387e+05 -1.286554e+05 1.017947e+05 -2.228398e+05
dp2 (Eh): -7.428005e+04 -1.286570e+05 -1.017947e+05 7.428042e+04
dp3 (Eh): -3.269001e+04 3.601824e+04 1.017947e+05 -1.277654e+05
dp4 (Eh): -2.442875e+04 -8.548454e+04 -1.017947e+05 9.920607e+04
p_j.k (Eh^2): 7.200035e+11 2.159996e+12 1.231728e+12 1.648272e+12
J (1/Eh): 4.373724e-06 1.397677e-06 -3.782102e-06 6.326601e-06
J^2 = -3.715421e-11 Eh^-2
S exact = 2.020931e-13 Eh^-2 = 2.729292e-16 eV^-2
ext A: H = 5.707109e-02, dp.grad H = 2.054184e-03 (dimensionless)
ext A: S lead, LBK, shifted = 1.944462e-13 2.014449e-13 2.019658e-13 Eh^-2
ext B: H = 6.192609e-02, dp.grad H = -2.676028e-03 (dimensionless)
ext B: S lead, LBK, shifted = 2.109876e-13 2.018701e-13 2.019658e-13 Eh^-2
ext C: H = 5.621501e-02, dp.grad H = 2.837049e-03 (dimensionless)
ext C: S lead, LBK, shifted = 1.915294e-13 2.011955e-13 2.018864e-13 Eh^-2
w dsig/dw dO dO* exact: 9.09322e-19 a0^2/sr^2 = 2.54636e-19 A^2/sr^2
w dsig/dw dO dO* lead A: 8.74915e-19 a0^2/sr^2 = 2.45001e-19 A^2/sr^2
w dsig/dw dO dO* LBK A: 9.06406e-19 a0^2/sr^2 = 2.53820e-19 A^2/sr^2
w dsig/dw dO dO* shifted: 9.08750e-19 a0^2/sr^2 = 2.54476e-19 A^2/sr^2
w/sqrt s, w (eV), w^2 S, rel. error lead A, LBK A, shifted
1e-01 3.265e+07 1.335892e-02 -2.082e-01 -8.148e-02 -1.731e-02
5e-02 1.633e+07 1.210051e-02 -9.828e-02 -2.033e-02 -4.125e-03
2e-02 6.531e+06 1.164056e-02 -3.784e-02 -3.207e-03 -6.296e-04
1e-02 3.265e+06 1.152602e-02 -1.867e-02 -7.963e-04 -1.545e-04
1e-03 3.265e+05 1.143769e-02 -1.845e-03 -7.908e-06 -1.518e-06
1e-04 3.265e+04 1.142960e-02 -1.843e-04 -7.902e-08 -1.515e-08
test energy w0 = 2400.0 Eh = 6.5307e+04 eV; Ward residual = 6.8e-16
Low amplitude remainder ratio (w0 : w0/2) = 2.0002
worst relative 1/w coefficient of remainder, 6 geometries = 3.5e-06
remainder S - LBK A at w0 = 6.2727e-16 Eh^-2, ratio (2w0 : w0) = 1.0003
Pauli: fixed-spin ratio (w0/2 : w0) = 2.0012, summed 1/w coefficient rel. = 4.2e-07
Pauli: summed shift at w0, w0/2 = 1.0416e-16, 1.0418e-16 Eh^-2
contact shift at w0/2: diagrams -2.7871e-16, formula -2.7885e-16 Eh^-2
\end{verbatim}
